# Why supersymmetric WKB gives the exact Coulomb levels

## The failure of plain WKB

The ordinary WKB rule, \(\int p\,dr=(n+\tfrac12)\pi\hbar\), applied to the radial Coulomb equation with the centrifugal term \(l(l+1)\hbar^2/2r^2\), gives the wrong levels. For hydrogen 4p it yields \(-0.032635\) hartree in place of \(-0.031250\) hartree, too deep by 4.43 % of the exact value, and it splits levels of equal \(n+l\). The supersymmetric rule (SWKB) integrates \(\sqrt{2E'-W^2}\) instead, sets the result equal to \(n\pi\hbar\), and is exact. Shape invariance is behind this. The proof below uses it in additive form, with a superpotential free of explicit \(\hbar\); section 6 shows a shape-invariant superpotential with explicit \(\hbar\) for which the rule fails.

**Conventions.** The problem is non-relativistic with a fixed nucleus, \(m=1\) and \(k=Ze^2/4\pi\varepsilon_0\); \(\hbar\) is kept in the algebra and numbers are in atomic units. With \(u=rR\), \(a=\hbar(l+1)\), \(n\) the number of radial nodes and a prime for \(\partial_r\),
\[ H_a=-\frac{\hbar^2}{2}\partial_r^2+\frac{a(a-\hbar)}{2r^2}-\frac kr,\qquad W=\frac ka-\frac ar,\qquad g(a)=-\frac{k^2}{a^2}. \]
Define \(E'=E-g/2\), \(\kappa^2=-2E\), and
\[ J(a,E)=\int_{r_1}^{r_2}\sqrt{2E'-W^2}\,dr,\qquad W(r_1)=-\sqrt{2E'},\quad W(r_2)=+\sqrt{2E'}. \]
\(W\) rises from \(-\infty\) to \(k/a\), so both points exist when \(0<\sqrt{2E'}<k/a\), that is for \(g/2<E<0\).

## 1. The ladder: exact levels

Let \(A=(\hbar\partial_r+W)/\sqrt2\) and \(A^\dagger=(-\hbar\partial_r+W)/\sqrt2\). Since \(\partial_r(Wu)=W'u+Wu'\), the cross terms leave
\[ A^\dagger A=\tfrac12(p^2+W^2-\hbar W'),\qquad AA^\dagger=\tfrac12(p^2+W^2+\hbar W'). \]
Here \(W'=a/r^2\) and \(W^2+g=a^2/r^2-2k/r\), so
\[ W^2\mp\hbar W'+g=\frac{a(a\mp\hbar)}{r^2}-\frac{2k}{r}. \]
The upper sign gives \(H_a=A^\dagger A+g/2\). The lower sign at \(a\) equals the upper sign at \(a+\hbar\), both having \(a(a+\hbar)/r^2\). This is shape invariance:
\[ W^2(a)+\hbar W'(a)+g(a)=W^2(a+\hbar)-\hbar W'(a+\hbar)+g(a+\hbar),\tag{1} \]
or \(AA^\dagger+g(a)/2=H_{a+\hbar}\). Multiplying by \(A\) from the right gives \(H_{a+\hbar}A=AH_a\).

The function \(u_0=r^{a/\hbar}e^{-kr/a\hbar}\) obeys \(Au_0=0\) and is normalisable. As \(A^\dagger A\ge0\), it is the ground state, with \(E=g(a)/2\). For any other normalised eigenstate \(\|Au\|^2=\langle u|A^\dagger A|u\rangle=E'>0\), so \(Au\) is a nonzero eigenstate of \(H_{a+\hbar}\) at the same \(E\), and \(A^\dagger/E'\) maps it back.

Both maps respect the origin. With \(s=a/\hbar\) and \(u=r^s(1+cr+\dots)\), the \(r^{s-1}\) terms of \(H_au=Eu\) read \(\tfrac c2[a(a-\hbar)-a(a+\hbar)]=k\), so \(c=-k/a\hbar\). Then \(\sqrt2Au=(\hbar s-a)r^{s-1}+(\hbar c+k/a)r^s+O(r^{s+1})=O(r^{s+1})\), the regular behaviour for \(a+\hbar\). Conversely \(A^\dagger r^{s+1}\sim r^s\).

The spectrum of \(H_{a+\hbar}\) is therefore that of \(H_a\) without its lowest level. The \(n\)-th level of a radial problem has \(n\) nodes (Sturm's theorem), so each rung removes one node, and \(n\) rungs reach a ground state:
\[ E_n(a)=\tfrac12 g(a+n\hbar)=-\frac{k^2}{2(a+n\hbar)^2}.\tag{2} \]
The argument used (1), normalisable ground states, the preservation of the regular behaviour at the origin, and the node count.

## 2. The right-hand side: why \(n\pi\hbar\)

Put \(y=\hbar u'/u\). Then \(\hbar^2u''/u=\hbar y'+y^2\), and the radial equation becomes
\[ \hbar y'+y^2=W^2-2E'-\hbar W'.\tag{3} \]
Descending the ladder from the ground state at \(a+n\hbar\), each \(A^\dagger\) lowers the smallest power of \(r\) by one and keeps the exponential. So \(u\) is \(r^se^{-\kappa r/\hbar}\) times a polynomial of degree \(n\), whose zeros are the \(n\) nodes. On a counterclockwise contour \(C\) round the nodes and \(r_1,r_2\), but not round \(r=0\), each node is a pole of \(y\) with residue \(\hbar\), and \(\oint_Cy\,dr=2\pi i\hbar n\) exactly.

Expand \(y=\sum_j\hbar^jy_j\) at fixed \(a\) and \(E\). The expansion is formal: it motivates the rule, and exactness is settled in sections 3 and 4 by comparison with (2).

*Order zero.* \(y_0^2=W^2-2E'=\kappa^2-2k/r+a^2/r^2=\kappa^2(r-r_1)(r-r_2)/r^2\), with \(r_1r_2=a^2/\kappa^2\). Decay at infinity selects \(y_0=-\kappa\sqrt{r-r_1}\sqrt{r-r_2}/r\), cut from \(r_1\) to \(r_2\). Left of \(r_1\) both roots carry a factor \(i\), so \(y_0\to+\kappa\sqrt{r_1r_2}/r=a/r\), which matches \(u\sim r^{a/\hbar}\). With \(P=\sqrt{2E'-W^2}\), \(y_0=-iP\) above the cut and \(+iP\) below. The upper side is run from \(r_2\) to \(r_1\), the lower from \(r_1\) to \(r_2\), and each gives \(iJ\): \(\oint y_0\,dr=2iJ\).

*Order one.* Equation (3) gives \(y_0'+2y_0y_1=-W'\), so \(y_1=-y_0'/2y_0-W'/2y_0\). The first term is \(-\tfrac14\partial_r\ln y_0^2\). Inside \(C\), \(y_0^2\) has two simple zeros and no pole, so the loop is \(-\tfrac14\cdot2\cdot2\pi i=-\pi i\), the usual half quantum. The second term is \(W'/2iP\) above the cut, run backwards, and \(-W'/2iP\) below, run forwards. Each side gives \(\tfrac i2I\), where
\[ I=\int_{r_1}^{r_2}\frac{W'\,dr}{\sqrt{2E'-W^2}}=\Big[\arcsin\frac{W}{\sqrt{2E'}}\Big]_{r_1}^{r_2}=\frac\pi2-\Big(-\frac\pi2\Big)=\pi.\tag{4} \]
The loop is \(+\pi i\), equal and opposite to the half quantum. Through first order \(2iJ+\hbar(-\pi i+\pi i)=2\pi i\hbar n\), that is
\[ J=n\pi\hbar.\tag{5} \]
For the partner \(AA^\dagger\) the source is \(+\hbar W'\), the two terms add to \(-2\pi i\), and \(J=(n+1)\pi\hbar\). The cancellation uses only the opposite signs of \(W\) at the turning points, not shape invariance. It buys the ground level, because \(J=0\) means \(E'=0\), and the pairing of the partners, because level \(n\) of \(AA^\dagger\) and level \(n+1\) of \(A^\dagger A\) obey the same condition on \(J\). It does not by itself make the excited levels exact.

## 3. The slope: where shape invariance enters

Suppose (1) holds for a range of \(\hbar\) at fixed \(a\), and \(W(r,a)\), \(g(a)\) contain no \(\hbar\) of their own. Then \(\hbar\) is a free step length and (1) can be expanded in it. The right side is \(W^2+g+\hbar\,\partial_a(W^2+g)-\hbar W'+O(\hbar^2)\), the left side is \(W^2+g+\hbar W'\), and the terms of order \(\hbar\) give
\[ W'=\tfrac12\,\partial_a(W^2+g).\tag{6} \]
For Coulomb, \(\tfrac12\partial_a(a^2/r^2-2k/r)=a/r^2=W'\).

Write the integrand of \(J\) as \(\sqrt{2E-g-W^2}\) and differentiate at fixed \(E\). The terms from the moving limits vanish because the integrand is zero there, and the differentiated integrand has only integrable inverse-square-root ends. With (6) and then (4),
\[ \frac{\partial J}{\partial a}\Big|_E=-\int_{r_1}^{r_2}\frac{\tfrac12\partial_a(W^2+g)}{\sqrt{2E'-W^2}}\,dr=-I=-\pi.\tag{7} \]
Shape invariance turns a derivative in the parameter into a derivative in the coordinate, and the integral then depends only on the end values of \(W\). A rung \(a\to a+\hbar\) removes one node from an eigenfunction, and it removes exactly \(\pi\hbar\) from the action at any energy, level or not, for which the turning points exist at both \(a\) and \(a+\hbar\).

In the Coulomb case \(2E'-W^2=2E+2k/r-a^2/r^2\) is the squared radial momentum of a Kepler orbit with angular momentum \(a\). Since \(d\varphi=(a/r^2)\,dt=(a/r^2)\,dr/P\), the integral \(I\) is the angle swept between the nearest and farthest points, which is \(\pi\) for an ellipse about its focus.

## 4. The anchor: fixing the constant

Raise \(a\) at fixed \(E\) to the value \(a^*\) where \(g(a^*)=2E\). Since \(g\) increases with \(a\), \(E'\) falls to zero and the turning points close on the simple zero \(r_0\) of \(W\). There \(W\approx W'(r_0)\,x\) with \(x=r-r_0\), and the integral is half the area of an ellipse with semi-axes \(\sqrt{2E'}\) and \(\sqrt{2E'}/W'(r_0)\), so \(J\approx\pi E'/W'(r_0)\to0\). Integrating (7) from \(a\) to \(a^*\),
\[ J(a,E)=\pi\,(a^*-a).\tag{8} \]
Rule (5) now reads \(a^*=a+n\hbar\), so \(2E=g(a+n\hbar)\), which is (2). The argument holds for any superpotential with (i) additive invariance (1) with \(\hbar\)-free \(W\) and \(g\), and (ii) unbroken supersymmetry, with two turning points of opposite sign of \(W\) all the way from \(a\) to \(a^*\). If \(W\) has the same sign at both ends, the arcsine in (4) gives zero and both (5) and (7) are lost.

For Coulomb \(a^*=k/\kappa\), the angular momentum of the circular orbit of energy \(E\). Residues confirm (8) without using (6). At large \(r\), \(y_0=-\kappa\sqrt{1-2k/\kappa^2r+\dots}=-\kappa+k/\kappa r+\dots\), so a large circle gives \(2\pi ik/\kappa\). It also encloses the pole \(a/r\), whence \(2iJ=2\pi i(k/\kappa-a)\).

## 5. Higher orders, and what plain WKB drops

For \(j\ge2\), (3) gives \(y_j=-\big(y_{j-1}'+\sum_{i=1}^{j-1}y_iy_{j-i}\big)/2y_0\). These functions are singular only at the turning points and possibly at \(r=0\), so each loop equals a large circle minus the residue at the origin. Near the origin \(y_0=(a/r)\sqrt{1-2kr/a^2+\kappa^2r^2/a^2}=a/r-k/a+O(r)=-W+O(r)\). Hence \(y_0'+W'=O(1)\), and with \(1/y_0=O(r)\), \(y_1\) is analytic there; the recursion passes this on to every \(y_j\). At infinity \(y_0'\) and \(W'\) are \(O(r^{-2})\) while \(y_0\to-\kappa\), so \(y_1=O(r^{-2})\), and again the recursion preserves it. Thus \(\oint y_j\,dr=0\) for all \(j\ge1\) at any energy. The estimates at the origin and at infinity were made for the Coulomb \(W\); for another superpotential they must be made afresh.

Plain WKB places the whole centrifugal term \(\lambda^2/r^2\), \(\lambda^2=l(l+1)\hbar^2\), in \(y_0^2\), with no source. The large circle still receives only \(k/\kappa\), but now every order may have a pole \(\sigma_j/r\). The \(1/r^2\) terms of the Riccati equation for \(y\approx\sigma/r\) give \(\sigma^2-\hbar\sigma=\lambda^2\), so
\[ \sigma=\frac\hbar2+\sqrt{\lambda^2+\frac{\hbar^2}4}=\lambda+\frac\hbar2+\frac{\hbar^2}{8\lambda}+\dots, \]
and the condition is \(k/\kappa-\sigma=n\hbar\). Summed, \(\sqrt{l(l+1)+\tfrac14}=l+\tfrac12\) gives \(\sigma=(l+1)\hbar\). Plain WKB keeps \(\lambda+\hbar/2\) and drops the rest, whose leading part \(\hbar^2/8\lambda\) is \(0.088\,\hbar\) at \(l=1\) and vanishes only as \(l\to\infty\); for \(l=0\) the expansion does not exist. In SWKB the balance is \(\sigma^2-\hbar\sigma=a^2-\hbar a\), solved by \(\sigma=a\) at order zero.

The Langer rule is the same condition as (5). By (8), \(J(a-\hbar/2,E)=J(a,E)+\pi\hbar/2\), and \(J(a-\hbar/2,E)\) is the action with \((l+\tfrac12)^2\hbar^2/r^2\). Setting it to \((n+\tfrac12)\pi\hbar\) gives \(J(a,E)=n\pi\hbar\). Its balance at the origin, \(\sigma^2-\hbar\sigma=(a-\hbar/2)^2-\hbar^2/4\), has \(\sigma=(a-\hbar/2)+\hbar/2\) with nothing beyond first order.

The loops were tested numerically at \(k=1\), \(a=2\), \(\kappa=0.3\), which is not a level. Divided by \(2\pi i\), the loop of \(y_0\) is 1.333333, equal to \(J/\pi\) from quadrature and to \(1/0.3-2\). The loops of \(y_1\) to \(y_4\) vanish to round-off with source \(-W'\); with \(+W'\) that of \(y_1\) is \(-1\). With no source and \(\lambda=2\), \(y_1\) and \(y_2\) give \(-0.5\) and \(-0.0625=-1/(8\cdot2)\).

## 6. Removing one ingredient at a time

Here \(\hbar=1\), and \(\omega=a=1\) in the numbers.

*All conditions kept.* For the radial oscillator \(W_0=\omega r-a/r\), \(W_0^2+W_0'=\omega^2r^2+a(a+1)/r^2-2\omega a+\omega\), while \(W_0^2-W_0'\) at \(a+1\) is \(\omega^2r^2+a(a+1)/r^2-2\omega a-3\omega\). So (1) holds with \(g=4\omega a\), and \(E'_n=2n\omega\). Also \(\tfrac12\partial_a(W_0^2+g)=a/r^2-\omega+2\omega=W_0'\). At the diagonalised levels \(J/\pi=1.000000\) and \(2.000000\).

*Shape invariance kept, \(\hbar\)-independence dropped.* Let \(x=2\omega r^2\), \(\xi_a=x+2a-1\), \(f_a=\xi_a'/\xi_a=4\omega r/\xi_a\) and \(W=W_0+f_a-f_{a+1}\). Put \(S=\xi_{a+1}\), so \(\xi_a=S-2\) and \(\xi_{a+2}=S+2\). Three facts are needed: \(f'+f^2=\xi''/\xi=4\omega/\xi\), \((4\omega r)^2=8\omega x\), and \(2W_0(a)\cdot4\omega r=4\omega(x-2a)\). Both sides of (1) gain the term \(f_{a+1}^2-f_{a+1}'\). The rest gained on the left is
\[ 2W_0(f_a-f_{a+1})+f_a'+f_a^2-2f_af_{a+1}=4\omega\,\frac{2(x-2a)+S-4x}{(S-2)S}=-\frac{4\omega}S, \]
because the numerator is \(-(x+2a-1)=-(S-2)\). On the right the same steps with \(W_0(a+1)\), \(f_{a+1}\), \(f_{a+2}\) give \(4\omega[2(x-2a-2)+S-4x]/S(S+2)\), with numerator \(-(x+2a+3)=-(S+2)\), again \(-4\omega/S\). So (1) holds with the same \(g\). The ground state \(r^ae^{-\omega r^2/2}\xi_{a+1}/\xi_a\) is normalisable for \(a>\tfrac12\), and the levels stay at \(2n\omega\), as diagonalisation confirms.

With \(\hbar\) restored the added term is \(8\omega r\hbar^2/[(2\omega r^2+2a)^2-\hbar^2]\). The step length now sits inside \(W\), and expanding (1) yields (6) only for \(W_0\). For the full \(W\), \(W'-\tfrac12\partial_a(W^2+g)=0.2323\) at \(r=1\). The action at the exact levels is \(J/\pi=0.9788\) and \(1.9853\), short of 1 and 2 by 2.1 % and 0.7 % of those integers. Shape invariance by itself does not make SWKB exact.

*Shape invariance dropped.* For \(W=x^3\) on the whole line, the first-order cancellation of section 2 still holds and \(E'_0=0\) is reproduced. The first excited level is 1.1325 from (5) against 0.9677 from diagonalisation, 17.0 % too high relative to the latter.

## 7. Hydrogen 4p, term by term

Take \(k=1\), \(l=1\), \(n=2\), so \(a=2\) and \(g/2=-1/8=-0.125\) hartree. Collocation on the radial equation gives \(E=-0.03125\) hartree. Then \(E'=-0.03125+0.125=0.09375\) hartree and \(\sqrt{2E'}=0.433013\). Solving \(k/a-a/r=\mp\sqrt{2E'}\) gives \(r_1=2/(0.5+0.433013)=2.1436\) bohr and \(r_2=2/(0.5-0.433013)=29.86\) bohr, on either side of the zero of \(W\) at 4 bohr and outside the nodes at 5.528 and 14.472 bohr. With \(\kappa=0.25\) bohr\(^{-1}\), \(a^*=1/0.25=4\), and (8) predicts \(J/\pi=4-a\).

Quadrature at this energy gives \(J/\pi=2,\ 1.5,\ 1,\ 0.5,\ 0\) for \(a=2,\ 2.5,\ 3,\ 3.5,\ 4\). The integer values are the rungs 4p, 4d (one node, at 12 bohr, \(E'=0.024306\) hartree) and 4f (no node, \(E'=0\)). The half-integer values show that the linearity holds between rungs. The finite-difference slope is \(-3.1415927\) and \(I=3.1415927\). The real-axis form of the source term, \(\partial_\eta\int\sqrt{2E'-W^2+\eta W'}\,dr\) at \(\eta=0\), is \(1.570796=I/2\), the half quantum that it cancels.

The contributions to the effective quantum number \(k/\kappa\hbar=n+\sigma/\hbar\), with \(n=2\), compare as follows.

| term in \(\sigma/\hbar\) | SWKB | Langer | plain |
|---|---|---|---|
| order zero | 2 | 1.5 | 1.414214 |
| half quantum | 0.5 | 0.5 | 0.5 |
| source \(-\hbar W'\) | \(-0.5\) | none | none |
| dropped higher orders | 0 | 0 | 0.085786 |
| \(k/\kappa\hbar\) obtained | 4 | 4 | 3.914214 |

SWKB and Langer give \(-1/(2\cdot4^2)=-0.03125\) hartree, or \(-0.850\) eV. Plain WKB gives \(-1/(2\cdot3.914214^2)=-0.032635\) hartree, or \(-0.888\) eV, and \((4/3.914214)^2-1=4.43\,\%\). Its shortfall \(4-3.914214=0.085786\) is close to the leading dropped term \(1/(8\cdot1.414214)=0.0884\).

The numerical check below also compares SWKB with diagonalisation for \(Z=1\) and 3, \(l=0\) to 2 and \(n=0\) to 3, with \(n=0\) taken as \(E=g/2\) since \(J\) vanishes there. The tolerance is \(10^{-8}Z^2\) hartree and the largest difference found is about \(3\times10^{-15}Z^2\) hartree.

## Computed values

```
hartree = 27.211386 eV
hydrogen 4p: Z = 1, l = 1, n = 2, a = 2 hbar
g(a)/2 = -0.12500000 hartree
E' = 0.09375000 hartree, sqrt(2E') = 0.433013 a.u.
kappa = 0.250000 1/bohr, a* = 4.000000 hbar
zero of W = 4.0000 bohr, turning points = 2.14359, 29.85641 bohr
4p nodes = 5.52786, 14.47214 bohr; 4d node = 12.00000 bohr
a = 2.0 hbar: E' = 0.09375000 hartree, J/pi = 2.000000 hbar
a = 2.5 hbar: E' = 0.04875000 hartree, J/pi = 1.500000 hbar
a = 3.0 hbar: E' = 0.02430556 hartree, J/pi = 1.000000 hbar
a = 3.5 hbar: E' = 0.00956633 hartree, J/pi = 0.500000 hbar
a = 4.0 hbar: E' = 0.00000000 hartree, J/pi = 0.000000 hbar
dJ/da at fixed E = -3.1415927 (dimensionless)
int W'/sqrt(2E'-W^2) dr = 3.1415927 (dimensionless)
d/d(eta) int sqrt(2E'-W^2+eta W') dr = 1.570796 (dimensionless)
E diagonalised = -0.03125000 hartree = -0.85036 eV
E SWKB = -0.03125000 hartree = -0.85036 eV
E Langer WKB = -0.03125000 hartree = -0.85036 eV
E plain WKB = -0.03263480 hartree = -0.88804 eV
plain WKB: effective n = 3.914214, error = 4.431 %
max |E_SWKB - E_diag|/Z^2, 24 levels = 2.8e-15 hartree
contour: a = 2 hbar, kappa = 0.3 1/bohr, r1, r2 = 2.2222, 20.0000 bohr
contour: centre = 20.5 bohr, radius = 19.5 bohr, 2000 points
J/pi quadrature = 1.333333, loop y0/(2 pi i) = 1.333333 hbar
source -W': max |loop y1..y4|/(2 pi) = 5e-17
source +W': loop y1/(2 pi i) = -1.000000
no source: loop y1, y2/(2 pi i) = -0.500000, -0.062500
plain oscillator: E'_1, E'_2 = 2.000000, 4.000000 hbar*omega
plain oscillator: J/pi (n=1,2) = 1.000000, 2.000000 hbar
extended oscillator: E'_1, E'_2 = 2.000000, 4.000000 hbar*omega
extended oscillator: J/pi (n=1,2) = 0.978795, 1.985332 hbar
extended: W_r - d_a(W^2+g)/2 at r=a=w=h=1: 0.232296 a.u.
W=x^3: E'_0 = 0.000000, E'_1 = 0.967741 a.u. (diagonalised)
W=x^3: SWKB E'_1 = 1.132545 a.u., error = 17.03 %
```
